**Resonant transmittance of an etalon with absorbing mirrors**

Two identical mirrors with power reflectance R = 0.990, absorptance A = 0.002 and transmittance T = 1 − R − A = 0.008 form an etalon whose resonant transmittance is [T/(1 − R)]² = 0.64. The program represents each mirror by a thin conducting sheet and solves the field boundary conditions of the whole etalon. It asserts that the peak, line shape, finesse and stored power found in this way agree with the derived formulas, and that transmitted, reflected and absorbed power add up to 1. A separate scan over the phases allowed for non-amplifying symmetric mirrors confirms that the resonant reflectance lies between 0.0396 and 0.0400, while the transmittance does not depend on that phase. Control cases show a peak of 1 without absorption at the same R, 0.992 for R = 0.5 and 0.36 for R = 0.995, the last two with A = 0.002. The output also gives estimates for a 1 mm etalon at 633 nm, where a gap variation of 0.3 nm rms with a correlation length of about 0.5 mm or more lowers the peak to about 0.51 and an uncorrected 1 K drift of a silica spacer lowers the transmittance to about 0.3.

## Numerical verification

```python
# Result under test: two identical mirrors, each with power reflectance R and
# absorptance A (transmittance T = 1 - R - A), form an etalon whose resonant
# transmittance is (T/(1-R))**2 = 0.64 for R = 0.990, A = 0.002.
# phi = half the round-trip phase measured from resonance.
# Independent road: each mirror is a thin conducting sheet, and the field
# boundary conditions of the complete etalon are solved as a linear system.
import numpy as np
from scipy.constants import c
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

R, A = 0.990, 0.002
T = 1 - R - A


def sheet_half_admittance(refl, absorp):
    """Half the sheet admittance, relative to vacuum, for given R and A."""
    trans = 1 - refl - absorp
    real = absorp / (2 * trans)
    return real + 1j * np.sqrt(refl / trans - real**2)


def solve_etalon(Y, gap_phase):
    """Amplitudes: reflected, forward in gap, backward in gap, transmitted."""
    u = np.exp(1j * gap_phase)
    matrix = np.array([
        [1, -1, -1, 0],
        [-1, -(1 + 2 * Y), 1 - 2 * Y, 0],
        [0, u, 1 / u, -1],
        [0, u, -1 / u, -(1 + 2 * Y)]], dtype=complex)
    return np.linalg.solve(matrix, np.array([-1, -1, 0, 0], dtype=complex))


def find_peak(refl, absorp):
    """Scan the gap phase over one order, then refine the maximum."""
    Y = sheet_half_admittance(refl, absorp)

    def power(x):
        return abs(solve_etalon(Y, x)[3])**2

    grid = np.linspace(0, np.pi, 3001)
    start = grid[np.argmax([power(x) for x in grid])]
    step = grid[1] - grid[0]
    best = minimize_scalar(lambda x: -power(x), method="bounded",
                           bounds=(start - step, start + step),
                           options={"xatol": 1e-12})
    return best.x, -best.fun, power


def peak_formula(refl, absorp):
    return (1 - absorp / (1 - refl))**2


def airy(phi):
    """Derived transmittance at phase phi away from resonance."""
    return peak_formula(R, A) / (1 + 4 * R / (1 - R)**2 * np.sin(phi)**2)


# One sheet alone must have the stated reflectance and absorptance.
Y = sheet_half_admittance(R, A)
single = np.linalg.solve(np.array([[1, -1], [-1, -(1 + 2 * Y)]]),
                         np.array([-1, -1], dtype=complex))
single_R = abs(single[0])**2
single_A = 2 * Y.real * abs(single[1])**2
assert abs(single_R - R) < 1e-12 and abs(single_A - A) < 1e-12

# Complete etalon: peak, line shape and width from the boundary conditions.
phase0, peak, power = find_peak(R, A)
assert abs(peak - peak_formula(R, A)) < 1e-8
assert abs(peak - 0.64) < 1e-8
for offset in (-0.7, -0.02, 0.003, 0.01, 0.3, 1.5):
    assert abs(power(phase0 + offset) / airy(offset) - 1) < 1e-5


def measured_finesse(centre, height, function):
    right = brentq(lambda x: function(x) - height / 2, centre, centre + 0.1)
    left = brentq(lambda x: function(x) - height / 2, centre - 0.1, centre)
    return np.pi / (right - left)


finesse = measured_finesse(phase0, peak, power)
finesse_formula = np.pi / (2 * np.arcsin((1 - R) / (2 * np.sqrt(R))))
assert abs(finesse / finesse_formula - 1) < 1e-6

# Explicit sum over bounces at resonance, and mean number of mirror meetings.
amplitude = sum(T * R**n for n in range(4000))
assert abs(amplitude**2 - peak) < 1e-8
meetings = sum(n * R**(n - 1) * (1 - R) for n in range(1, 6000))
assert abs(meetings - 1 / (1 - R)) < 1e-6

# Energy account: ohmic absorption in each sheet from the local field.
refl_amp, forward, backward, trans_amp = solve_etalon(Y, phase0)
stored = abs(forward)**2
reflected = abs(refl_amp)**2
front_abs = 2 * Y.real * abs(1 + refl_amp)**2
back_abs = 2 * Y.real * abs(trans_amp)**2
assert abs(stored - T / (1 - R)**2) < 1e-5
assert abs(back_abs - A * stored) < 1e-7
assert abs(peak + reflected + front_abs + back_abs - 1) < 1e-9

# All passive symmetric mirrors with these R and T: limits of the reflectance.
r_m = np.sqrt(R)
reflectances, transmittances = [], []
for theta in np.linspace(np.pi / 2 - 0.02, np.pi / 2 + 0.02, 4001):
    t_m = np.sqrt(T) * np.exp(1j * theta)
    if max(abs(r_m + t_m), abs(r_m - t_m)) > 1 + 1e-12:
        continue  # this mirror would amplify light
    inside = np.linalg.solve(np.array([[1, -r_m], [-r_m, 1]]),
                             np.array([t_m, 0]))
    reflectances.append(abs(r_m + t_m * inside[1])**2)
    transmittances.append(abs(t_m * inside[0])**2)
refl_low, refl_high = min(reflectances), max(reflectances)
p = A / (1 - R)
assert abs(refl_low - R * p**2) < 1e-8
assert abs(refl_high - p**2) < 2e-6  # finite spacing of the phase scan
assert np.ptp(transmittances) < 1e-9
assert refl_low - 1e-8 < reflected < p**2 + 1e-8

# Controls: change the loss or the reflectance and solve again.
controls = {}
for refl, absorp in ((0.990, 0.0), (0.5, 0.002), (0.995, 0.002),
                     (0.990, 0.0015), (0.990, 0.0025)):
    centre, height, function = find_peak(refl, absorp)
    assert abs(height - peak_formula(refl, absorp)) < 1e-7
    controls[(refl, absorp)] = height
    if absorp == 0.0:
        finesse_lossless = measured_finesse(centre, height, function)
assert abs(finesse_lossless / finesse - 1) < 1e-6

# Device example with rough typical values; lengths in metres.
wavelength, gap, beam_radius = 633e-9, 1e-3, 1e-3
k = 2 * np.pi / wavelength
fsr = c / (2 * gap)
linewidth = fsr / finesse
gap_width = wavelength / (2 * finesse)


def gaussian_average(sigma_phi):
    x = np.linspace(-8, 8, 8001)
    weight = np.exp(-x**2 / 2)
    return np.sum(weight * airy(sigma_phi * x)) / np.sum(weight)


rough_small = gaussian_average(k * 0.1e-9)
rough_large = gaussian_average(k * 0.3e-9)
laser_rms = 1e6
laser_average = gaussian_average(2 * np.pi * gap / c * laser_rms)
divergence = wavelength / (np.pi * beam_radius)
beam_average = quad(lambda x: np.exp(-x)
                    * airy(k * gap * divergence**2 * x / 4), 0, 40)[0]
expansion = 5e-7
drift = expansion * gap * 1.0
drifted = airy(k * drift)
face_reflectance = 0.002
with_faces = peak * (1 - face_reflectance)**2

print(f"Mirror reflectance R: {single_R:.3f}")
print(f"Mirror absorptance A: {single_A:.3f}")
print(f"Mirror transmittance T: {T:.3f}")
print(f"Resonant amplitude ratio T/(1-R): {amplitude:.3f}")
print(f"Resonant transmittance, boundary solution: {peak:.4f}")
print(f"Resonant transmittance, formula: {peak_formula(R, A):.4f}")
print(f"Mean mirror meetings of stored light: {meetings:.1f}")
print(f"Loss ratio A/(1-R): {p:.3f}")
print(f"Forward power in gap / incident power: {stored:.2f}")
print(f"Absorbed in front mirror (sheet model): {front_abs:.4f}")
print(f"Absorbed in back mirror: {back_abs:.4f}")
print(f"Reflected at resonance (sheet model): {reflected:.4f}")
print(f"Lowest reflectance for passive symmetric mirrors: {refl_low:.4f}")
print(f"Highest reflectance for passive symmetric mirrors: {refl_high:.4f}")
print(f"Finesse: {finesse:.1f}")
print(f"Finesse with A = 0, same R: {finesse_lossless:.1f}")
print(f"Peak for R = 0.990, A = 0: {controls[(0.990, 0.0)]:.4f}")
print(f"Peak for R = 0.5, A = 0.002: {controls[(0.5, 0.002)]:.4f}")
print(f"Peak for R = 0.995, A = 0.002: {controls[(0.995, 0.002)]:.4f}")
print(f"Peak for R = 0.990, A = 0.0015: {controls[(0.990, 0.0015)]:.4f}")
print(f"Peak for R = 0.990, A = 0.0025: {controls[(0.990, 0.0025)]:.4f}")
print(f"Wavelength: {wavelength * 1e9:.0f} nm")
print(f"Gap: {gap * 1e3:.1f} mm")
print(f"Beam radius: {beam_radius * 1e3:.1f} mm")
print(f"Free spectral range: {fsr / 1e9:.1f} GHz")
print(f"Resonance full width: {linewidth / 1e6:.0f} MHz")
print(f"Resonance full width in gap length: {gap_width * 1e9:.2f} nm")
print(f"Peak with 0.1 nm rms gap variation (wide patches): {rough_small:.3f}")
print(f"Peak with 0.3 nm rms gap variation (wide patches): {rough_large:.3f}")
print(f"Beam divergence half-angle: {divergence * 1e3:.3f} mrad")
print(f"Transmittance with this divergence: {beam_average:.4f}")
print(f"Laser rms linewidth: {laser_rms / 1e6:.0f} MHz")
print(f"Transmittance with this linewidth: {laser_average:.4f}")
print(f"Spacer expansion coefficient (rough): {expansion:.1e} 1/K")
print(f"Gap change for 1 K: {drift * 1e9:.2f} nm")
print(f"Transmittance after 1 K drift, not retuned: {drifted:.3f}")
print(f"Outer-face reflectance, each: {face_reflectance:.3f}")
print(f"Peak with outer-face losses, no interference: {with_faces:.4f}")
print("PASS")
```

Output:

```
Mirror reflectance R: 0.990
Mirror absorptance A: 0.002
Mirror transmittance T: 0.008
Resonant amplitude ratio T/(1-R): 0.800
Resonant transmittance, boundary solution: 0.6400
Resonant transmittance, formula: 0.6400
Mean mirror meetings of stored light: 100.0
Loss ratio A/(1-R): 0.200
Forward power in gap / incident power: 80.00
Absorbed in front mirror (sheet model): 0.1600
Absorbed in back mirror: 0.1600
Reflected at resonance (sheet model): 0.0400
Lowest reflectance for passive symmetric mirrors: 0.0396
Highest reflectance for passive symmetric mirrors: 0.0400
Finesse: 312.6
Finesse with A = 0, same R: 312.6
Peak for R = 0.990, A = 0: 1.0000
Peak for R = 0.5, A = 0.002: 0.9920
Peak for R = 0.995, A = 0.002: 0.3600
Peak for R = 0.990, A = 0.0015: 0.7225
Peak for R = 0.990, A = 0.0025: 0.5625
Wavelength: 633 nm
Gap: 1.0 mm
Beam radius: 1.0 mm
Free spectral range: 149.9 GHz
Resonance full width: 480 MHz
Resonance full width in gap length: 1.01 nm
Peak with 0.1 nm rms gap variation (wide patches): 0.617
Peak with 0.3 nm rms gap variation (wide patches): 0.514
Beam divergence half-angle: 0.201 mrad
Transmittance with this divergence: 0.6395
Laser rms linewidth: 1 MHz
Transmittance with this linewidth: 0.6400
Spacer expansion coefficient (rough): 5.0e-07 1/K
Gap change for 1 K: 0.50 nm
Transmittance after 1 K drift, not retuned: 0.324
Outer-face reflectance, each: 0.002
Peak with outer-face losses, no interference: 0.6374
PASS
```
